# The Tolman-Stewart Experiment Measures Free-Electron m/e, Not Band Mass: a numerical check

```python
# Result under test: electrons in a crystal with acceleration a respond, relative
# to the lattice, as to an extra electric field E_in = m a / e, where m is the
# FREE electron mass and -e the electron charge, whatever the band structure.
# Atomic units inside (hbar = m = e = 1); printed numbers use eV, angstrom, s.
# d: lattice constant, g = 2 pi/d, u: Fourier amplitude of the lattice potential,
# V: lattice velocity, X: lattice displacement, tau: relaxation time.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TIME = const.physical_constants["atomic unit of time"][0]
SPEED = BOHR / TIME                      # angstrom per second
d, u, kT = 3.0 / BOHR, 2.0 / HARTREE, 0.1 / HARTREE
g = 2 * np.pi / d


def ramp(t, duration, v_final):
    """Smooth start from rest: displacement and velocity of the lattice."""
    s = t / duration
    X = v_final * duration * (s**2 / 2 + (np.cos(2*np.pi*s) - 1) / (4*np.pi**2))
    return X, v_final * (s - np.sin(2*np.pi*s) / (2*np.pi))


# --- Two interacting electrons: moving lattice against static lattice + field ---
def two_electrons(moving, field_scale=1.0, duration=40.0, steps=4000, v_final=0.3):
    size = 24
    x = np.arange(size) * d / size
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    p = g * np.fft.fftfreq(size, 1 / size)
    p1, p2 = np.meshgrid(p, p, indexing="ij")
    repulsion = 0.1 / np.sqrt(np.sin(g * (x1 - x2) / 2)**2 + 0.3)

    def lattice(y):
        return 0.15 * np.cos(g * y) + 0.08 * np.sin(2 * g * y)

    psi = np.exp(0.5*np.cos(g*x1) + 0.5*np.cos(g*x2) - 0.4*np.cos(g*(x1 - x2)))
    c = np.fft.fft2(psi.astype(complex))
    c /= np.linalg.norm(c)
    dt = duration / steps
    kin_free = np.exp(-0.25j * dt * (p1**2 + p2**2))
    pot_rest = np.exp(-1j * dt * (lattice(x1) + lattice(x2) + repulsion))
    record = []
    for i in range(steps):
        X, V = ramp((i + 0.5) * dt, duration, v_final)
        if moving:
            kin = kin_free
            line = np.exp(-1j * dt * lattice(x - X))
            pot = line[:, None] * line[None, :] * np.exp(-1j * dt * repulsion)
        else:
            q = field_scale * V          # time integral of the applied field
            one = np.exp(-0.25j * dt * (p - q)**2)
            kin, pot = one[:, None] * one[None, :], pot_rest
        c = kin * np.fft.fft2(pot * np.fft.ifft2(kin * c))
        if (i + 1) % 400 == 0:
            V_now = ramp((i + 1) * dt, duration, v_final)[1]
            drift = V_now if moving else field_scale * V_now
            record.append(np.sum(abs(c)**2 * (p1 + p2)) / 2 - drift)
    return np.array(record)


v_moving = two_electrons(True)
v_field = two_electrons(False)
v_half = two_electrons(False, 0.5)
pair_error = np.max(abs(v_moving - v_field))
half_error = np.max(abs(v_moving - v_half))
assert pair_error < 2e-4                 # time-step error of the splitting
assert half_error > 50 * pair_error and half_error > 0.01

# --- Band structure of one direction, from plane waves ---
waves = np.arange(-6, 7)
U_matrix = u * (abs(waves[:, None] - waves[None, :]) == 1)


def bloch(k):
    return np.linalg.eigh(np.diag((k + g * waves)**2 / 2) + U_matrix)


N = 96
theta = 2 * np.pi * np.arange(N) / N
theta = np.where(theta > np.pi, theta - 2 * np.pi, theta)
levels = np.array([bloch(t / d)[0][:2] for t in theta])
energy = levels[:, 0]
orders = np.arange(1, 25)
coef = np.array([np.mean(energy * np.cos(n * theta)) for n in orders])


def velocity(angle):
    return -2 * d * (np.sin(np.multiply.outer(angle, orders)) @ (orders * coef))


def inverse_mass(angle):
    return -2 * d**2 * (np.cos(np.multiply.outer(angle, orders)) @ (orders**2 * coef))


width = energy.max() - energy.min()
gap = levels[:, 1].min() - energy.max()
assert gap > width                       # lowest planar band is then isolated
inv_bottom, inv_top = inverse_mass(0.0), inverse_mass(np.pi)
assert inv_bottom > 0 > inv_top

# --- Bloch electrons followed in the lab while the lattice is set in motion ---
k_start = g * np.arange(-8, 8) / 16
c = np.array([bloch(k)[1][:, 0] for k in k_start]).T.astype(complex)
p_lab = k_start[None, :] + g * waves[:, None]
duration, steps, V_end = 1200.0, 30000, 0.01
dt = duration / steps
half_kin = np.exp(-0.25j * dt * p_lab**2)
val, vec = np.linalg.eigh(U_matrix)
exp_U = (vec * np.exp(-1j * dt * val)) @ vec.T
X_mid = ramp((np.arange(steps) + 0.5) * dt, duration, V_end)[0]
for X in X_mid:
    shift = np.exp(-1j * g * waves * X)[:, None]
    c = half_kin * (shift * (exp_U @ (shift.conj() * (half_kin * c))))
v_rel = np.sum(abs(c)**2 * p_lab, axis=0) - V_end
v_band = velocity((k_start - V_end) * d)
bloch_error = np.max(abs(v_rel - v_band))
assert bloch_error < 0.005 * V_end
assert abs(np.mean(v_rel)) < 0.005 * V_end      # full band moves with lattice
ratio_bottom, ratio_top = v_rel[8] / V_end, v_rel[0] / V_end
assert ratio_bottom < 0 < ratio_top
assert abs(ratio_bottom + inv_bottom) < 0.01
assert abs(ratio_top + inv_top) < 0.05 * abs(inv_top)   # finite velocity step


# --- Planar crystal: conductivity, inertial current pulse, Hall coefficient ---
def occupation(e2d, mu):
    return expit(-(e2d - mu) / kT)


E2 = energy[:, None] + energy[None, :]
vx, Mx = velocity(theta), inverse_mass(theta)
weights = 4 / d * orders * coef


def pulse(f_eq, sigma, tau, inductive, V0=0.005, stop=4000.0):
    """Lattice brakes from V0 to rest; returns charge ratio and peak current."""
    ell = inductive * tau / sigma        # back field = -ell dj/dt
    dt = tau / 25
    count = int((stop + 15 * tau * (1 + inductive)) / dt) + 1

    def rate(f, t):
        a = -V0 / stop * (1 - np.cos(2*np.pi*t/stop)) if t < stop else 0.0
        j = weights @ f.imag
        stiffness = -weights @ (orders * d * f.real)
        field = (a + ell * j / tau) / (1 + ell * stiffness)
        return -1j * orders * d * field * f - (f - f_eq) / tau

    f, current = f_eq.astype(complex), [0.0]
    for i in range(count):
        t = i * dt
        k1 = rate(f, t)
        k2 = rate(f + dt/2 * k1, t + dt/2)
        k3 = rate(f + dt/2 * k2, t + dt/2)
        k4 = rate(f + dt * k3, t + dt)
        f = f + dt / 6 * (k1 + 2*k2 + 2*k3 + k4)
        current.append(weights @ f.imag)
    current = np.array(current)
    charge = dt * (current.sum() - current[-1] / 2)
    return charge / (sigma * -V0), np.max(abs(current)) / (sigma * 2*V0/stop)


# cyclotron orbits followed backwards in time (unit: tau), b = B tau
b, h, n_orbit = 0.002, 0.2, 100
th = theta[::2]
start_x, start_y = np.meshgrid(th, th, indexing="ij")
angles = np.array([start_x, start_y])


def orbit_rate(q):
    v = velocity(q)
    return d * b * np.array([-v[1], v[0]])


path = [velocity(angles)]
v_start = path[0]
for _ in range(n_orbit):
    k1 = orbit_rate(angles)
    k2 = orbit_rate(angles - h/2 * k1)
    k3 = orbit_rate(angles - h/2 * k2)
    k4 = orbit_rate(angles - h * k3)
    angles = angles - h / 6 * (k1 + 2*k2 + 2*k3 + k4)
    path.append(velocity(angles))
age = h * np.arange(n_orbit + 1)
memory = simpson(np.array(path) * np.exp(-age)[:, None, None, None], x=age, axis=0)

runs = [(400.0, 0.0), (100.0, 0.0), (400.0, 3.0)]
results = []
for filling in (0.3, 1.7):
    mu = brentq(lambda m: 2*np.mean(occupation(E2, m)) - filling,
                E2.min() - 1, E2.max() + 1)
    f0 = occupation(E2, mu)
    slope = f0 * (1 - f0) / kT
    drude = 2 / d**2 * np.mean(slope * vx[:, None]**2)       # sigma / tau
    drude_mass = 2 / d**2 * np.mean(f0 * Mx[:, None])
    assert abs(drude / drude_mass - 1) < 1e-3
    f_eq = np.array([np.mean(f0 * np.cos(n * theta)[:, None]) for n in orders])
    pulses = [pulse(f_eq, drude * tau, tau, ind) for tau, ind in runs]
    assert all(abs(r[0] - 1) < 2e-3 for r in pulses)
    hall_formula = -2/d**2 * np.mean(slope * vx[:, None]**2 * Mx[None, :]) / drude**2
    s2 = slope[::2, ::2]
    s_xx = 2 / d**2 * np.mean(s2 * v_start[0] * memory[0])
    s_xy = 2 / d**2 * np.mean(s2 * v_start[0] * memory[1])
    hall_orbit = s_xy / (b * (s_xx**2 + s_xy**2))
    assert abs(hall_orbit / hall_formula - 1) < 0.01
    transport_mass = filling / d**2 / drude
    results.append((filling, mu, transport_mass, hall_orbit, hall_formula, pulses))
assert results[0][3] < 0 < results[1][3]
assert abs(results[1][2] - 1) > 0.1      # transport mass is not m, yet cancels in QR

# --- Rotating frame identity and emf of closed loops ---
xs, ys = sp.symbols("x y", real=True)
ms, Om = sp.symbols("m Omega", positive=True)
wave = sp.Function("psi")(xs, ys)


def kinetic_x(w):
    return -sp.I * sp.diff(w, xs) + ms * Om * ys * w


def kinetic_y(w):
    return -sp.I * sp.diff(w, ys) - ms * Om * xs * w


left = (kinetic_x(kinetic_x(wave)) + kinetic_y(kinetic_y(wave))) / (2 * ms)
left -= ms * Om**2 * (xs**2 + ys**2) * wave / 2
L_wave = -sp.I * (xs * sp.diff(wave, ys) - ys * sp.diff(wave, xs))
right = -(sp.diff(wave, xs, 2) + sp.diff(wave, ys, 2)) / (2 * ms) - Om * L_wave
assert sp.simplify(sp.expand(left - right)) == 0


def loop_integral(acceleration):
    """Integral of a.dl on an off-centre ellipse with half axes 2 and 1."""
    def integrand(s):
        ax, ay = acceleration(0.7 + 2*np.cos(s), -0.4 + np.sin(s))
        return -2 * np.sin(s) * ax + np.cos(s) * ay
    return quad(integrand, 0, 2 * np.pi)[0]


alpha = 1.3
loop_turn = loop_integral(lambda x, y: (-alpha * y, alpha * x))
loop_shift = loop_integral(lambda x, y: (0.8, -0.5))
assert abs(loop_turn - 2 * alpha * np.pi * 2 * 1) < 1e-8
assert abs(loop_shift) < 1e-8

# --- Laboratory coil ---
mass = const.m_e / const.e * 1e-20       # eV s^2 / angstrom^2
acc, length, speed, resistance = -1e13, 1e11, 5e11, 10.0
field = mass * acc                       # V / angstrom
emf = field * length
stop_time = speed / -acc
charge = emf * stop_time / resistance    # coulomb

print(f"Lattice constant: {d*BOHR:.3f} angstrom")
print(f"Potential amplitude u: {u*HARTREE:.3f} eV")
print(f"Thermal energy kT: {kT*HARTREE:.3f} eV")
print(f"1D band width: {width*HARTREE:.4f} eV")
print(f"1D band gap: {gap*HARTREE:.4f} eV")
print(f"Band mass at bottom: {1/inv_bottom:.4f} m")
print(f"Band mass at top: {1/inv_top:.4f} m")
print(f"Pair test, final lattice speed: {0.3*SPEED:.4e} angstrom/s")
print(f"Pair test, largest mismatch, field m a/e: {pair_error*SPEED:.2e} angstrom/s")
print(f"Pair test, largest mismatch, half field: {half_error*SPEED:.2e} angstrom/s")
print(f"Bloch test, final lattice speed: {V_end*SPEED:.4e} angstrom/s")
print(f"Bloch test, crystal momentum shift: {-V_end/BOHR:.5f} 1/angstrom")
print(f"Relative velocity / lattice speed, band bottom: {ratio_bottom:.4f}")
print(f"  -m/m* at bottom: {-inv_bottom:.4f}")
print(f"Relative velocity / lattice speed, band top: {ratio_top:.4f}")
print(f"  band velocity at shifted k / lattice speed: {v_band[0]/V_end:.4f}")
print(f"  -m/m* at top: {-inv_top:.4f}")
print(f"Full band, mean relative velocity / lattice speed: {np.mean(v_rel)/V_end:.1e}")
print(f"Bloch test, largest mismatch / lattice speed: {bloch_error/V_end:.1e}")
for filling, mu, m_tr, hall, hall_f, pulses in results:
    print(f"Filling: {filling:.1f} electrons per cell")
    print(f"  chemical potential above band bottom: {(mu-E2.min())*HARTREE:.4f} eV")
    print(f"  transport mass n e^2 tau/sigma: {m_tr:.4f} m")
    print(f"  Hall coefficient from orbits: {hall*BOHR**2:+.3f} angstrom^2/e")
    print(f"  Hall coefficient from formula: {hall_f*BOHR**2:+.3f} angstrom^2/e")
    for (tau, ind), (ratio, peak) in zip(runs, pulses):
        print(f"  tau {tau*TIME:.3e} s, inductive/kinetic {ind:.0f}: "
              f"QR/(L dV) = {ratio:+.5f} m/e, peak j/(sigma E_in,max) = {peak:.4f}")
print(f"Coil acceleration: {acc:.3e} angstrom/s^2")
print(f"Coil wire length: {length:.3e} angstrom")
print(f"Coil initial rim speed: {speed:.3e} angstrom/s")
print(f"Coil stopping time: {stop_time:.4f} s")
print(f"Coil resistance: {resistance:.1f} ohm")
print(f"Free electron mass: {mass:.5e} eV s^2/angstrom^2")
print(f"Inertial field m a/e: {field:.4e} V/angstrom = {field*1e10:.4e} V/m")
print(f"Wrong field with bottom band mass: {field/inv_bottom:.4e} V/angstrom")
print(f"Wrong field with top band mass: {field/inv_top:.4e} V/angstrom")
print(f"Coil emf: {emf:.4e} V")
print(f"Transferred charge: {charge:.4e} C = {charge/const.e:.4e} e")
print("done: every assertion held")
```

Running it gives:

```
Lattice constant: 3.000 angstrom
Potential amplitude u: 2.000 eV
Thermal energy kT: 0.100 eV
1D band width: 2.5327 eV
1D band gap: 3.9857 eV
Band mass at bottom: 1.1163 m
Band mass at top: -0.3069 m
Pair test, final lattice speed: 6.5631e+15 angstrom/s
Pair test, largest mismatch, field m a/e: 3.64e+08 angstrom/s
Pair test, largest mismatch, half field: 4.37e+15 angstrom/s
Bloch test, final lattice speed: 2.1877e+14 angstrom/s
Bloch test, crystal momentum shift: -0.01890 1/angstrom
Relative velocity / lattice speed, band bottom: -0.8957
  -m/m* at bottom: -0.8958
Relative velocity / lattice speed, band top: 3.2458
  band velocity at shifted k / lattice speed: 3.2458
  -m/m* at top: 3.2581
Full band, mean relative velocity / lattice speed: 4.5e-05
Bloch test, largest mismatch / lattice speed: 1.4e-04
Filling: 0.3 electrons per cell
  chemical potential above band bottom: 0.7014 eV
  transport mass n e^2 tau/sigma: 1.1633 m
  Hall coefficient from orbits: -29.978 angstrom^2/e
  Hall coefficient from formula: -29.980 angstrom^2/e
  tau 9.676e-15 s, inductive/kinetic 0: QR/(L dV) = +1.00000 m/e, peak j/(sigma E_in,max) = 0.9230
  tau 2.419e-15 s, inductive/kinetic 0: QR/(L dV) = +1.00000 m/e, peak j/(sigma E_in,max) = 0.9939
  tau 9.676e-15 s, inductive/kinetic 3: QR/(L dV) = +1.00000 m/e, peak j/(sigma E_in,max) = 0.6103
Filling: 1.7 electrons per cell
  chemical potential above band bottom: 3.5080 eV
  transport mass n e^2 tau/sigma: 4.0944 m
  Hall coefficient from orbits: +20.433 angstrom^2/e
  Hall coefficient from formula: +20.427 angstrom^2/e
  tau 9.676e-15 s, inductive/kinetic 0: QR/(L dV) = +0.99998 m/e, peak j/(sigma E_in,max) = 0.9229
  tau 2.419e-15 s, inductive/kinetic 0: QR/(L dV) = +1.00000 m/e, peak j/(sigma E_in,max) = 0.9939
  tau 9.676e-15 s, inductive/kinetic 3: QR/(L dV) = +0.99999 m/e, peak j/(sigma E_in,max) = 0.6103
Coil acceleration: -1.000e+13 angstrom/s^2
Coil wire length: 1.000e+11 angstrom
Coil initial rim speed: 5.000e+11 angstrom/s
Coil stopping time: 0.0500 s
Coil resistance: 10.0 ohm
Free electron mass: 5.68563e-32 eV s^2/angstrom^2
Inertial field m a/e: -5.6856e-19 V/angstrom = -5.6856e-09 V/m
Wrong field with bottom band mass: -6.3470e-19 V/angstrom
Wrong field with top band mass: 1.7451e-19 V/angstrom
Coil emf: -5.6856e-08 V
Transferred charge: -2.8428e-10 C = -1.7743e+09 e
done: every assertion held
```
